# When an Adatom Splits States Off a Tight-Binding Chain: a program that tests the result

```python
"""
Adatom level at the band centre of a semi-infinite tight-binding chain.

Result under test: with chain hopping -t and adatom coupling -V (all site
energies zero), states outside the band |E| <= 2t exist only for V > sqrt(2) t.
They lie at E = +-V^2/sqrt(V^2 - t^2), each with adatom weight
Z = (V^2 - 2 t^2) / (2 (V^2 - t^2)), and the squared amplitude falls by the
factor t^2/(V^2 - t^2) from one chain site to the next.

Symbols: t hopping (eV), V coupling (eV), v = V^2/t^2, offset = adatom level
relative to the band centre (eV), S = overlap of adatom and first chain orbital.
Finite chains with many sites stand in for the semi-infinite chain.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import i0e, i1e

t = 1.0                 # eV
V_strong = 2.5          # eV, at the adsorption height
V_weak = 1.2            # eV
height0 = 0.10          # nm
decay_length = 0.10     # nm
offset = -1.0           # eV
S = 0.2
temperature = 400.0     # K
U_free = 13.0           # eV, rough value for a free hydrogen atom


def chain_arrays(V, sites=800, level=0.0):
    diagonal = np.zeros(sites + 1)
    diagonal[0] = level
    off_diagonal = -t * np.ones(sites)
    off_diagonal[0] = -V
    return diagonal, off_diagonal


def outside_counts(energies):
    below = int(np.sum(energies < -2 * t - 1e-12))
    above = int(np.sum(energies > 2 * t + 1e-12))
    return below, above


def chain_levels(V, sites=800, level=0.0):
    return eigh_tridiagonal(*chain_arrays(V, sites, level), eigvals_only=True)


def split_energy(V):
    return V**2 / np.sqrt(V**2 - t**2)


def split_weight(V):
    return (V**2 - 2 * t**2) / (2 * (V**2 - t**2))


def band_density(E, V):
    v = V**2 / t**2
    return v * np.sqrt(4 * t**2 - E**2) / (
        2 * np.pi * (v**2 * t**2 + (1 - v) * E**2))


# Number of split-off states on both sides of the threshold
for V in (0.5, 0.9, 1.0, 1.2, 1.4):
    assert outside_counts(chain_levels(V * t)) == (0, 0)
for V in (1.43, 1.5, 2.0, 2.5, 4.0):
    assert outside_counts(chain_levels(V * t)) == (1, 1)

# Energies, adatom weights, decay and relative signs from diagonalization
for V in (1.5, 2.0, V_strong):
    energies, vectors = eigh_tridiagonal(*chain_arrays(V))
    for index, sign in ((0, -1), (-1, 1)):
        state = vectors[:, index]
        assert abs(energies[index] - sign * split_energy(V)) < 1e-9
        assert abs(state[0]**2 - split_weight(V)) < 1e-9
        assert abs((state[3] / state[2])**2 - t**2 / (V**2 - t**2)) < 1e-8
        assert state[0] * state[1] * sign < 0
    if V == V_strong:
        E_bonding, E_antibonding = energies[0], energies[-1]
        weight_diag = vectors[0, 0]**2
        decay_diag = (vectors[3, 0] / vectors[2, 0])**2

# Quadratic emergence from the band edge
v_near = 2.02
near_gap = chain_levels(t * np.sqrt(v_near))[-1] - 2 * t
near_law = t * (v_near - 2)**2 / 4
assert abs(near_gap / near_law - 1) < 0.03  # next order is about v - 2


# Threshold coupling by bisection, then extrapolation in chain length
def finite_threshold(sites):
    low, high = t, 2 * t
    for _ in range(38):
        middle = (low + high) / 2
        lowest = eigh_tridiagonal(*chain_arrays(middle, sites),
                                  eigvals_only=True, select='i',
                                  select_range=(0, 0))[0]
        if lowest < -2 * t:
            high = middle
        else:
            low = middle
    return (low + high) / 2


threshold_200 = finite_threshold(200)
threshold_400 = finite_threshold(400)
threshold_limit = 2 * threshold_400 - threshold_200
assert abs(threshold_200 - t * np.sqrt(2 * 201 / 200)) < 1e-7
assert abs(threshold_limit - np.sqrt(2) * t) < 1e-5

# End element of the inverse of the shifted finite chain
for sites in (7, 50):
    shifted = 2 * t * np.eye(sites) - t * (
        np.eye(sites, k=1) + np.eye(sites, k=-1))
    corner = np.linalg.inv(shifted)[0, 0]
    assert abs(corner - sites / ((sites + 1) * t)) < 1e-10


# Density moments against powers of a finite Hamiltonian
def band_moment(V, power):
    def integrand(angle):
        E = 2 * t * np.sin(angle)
        return E**power * band_density(E, V) * 2 * t * np.cos(angle)
    return quad(integrand, -np.pi / 2, np.pi / 2, epsabs=1e-11, limit=200)[0]


for V in (V_weak, V_strong):
    diagonal, off_diagonal = chain_arrays(V, 20)
    H = (np.diag(diagonal) + np.diag(off_diagonal, 1)
         + np.diag(off_diagonal, -1))
    for power in (0, 2, 4, 6, 8):
        total = band_moment(V, power)
        if V > np.sqrt(2) * t:
            total += 2 * split_weight(V) * split_energy(V)**power
        exact = np.linalg.matrix_power(H, power)[0, 0]
        assert abs(total - exact) < 1e-8 * max(1.0, exact)
band_weight_weak = band_moment(V_weak, 0)
band_weight_strong = band_moment(V_strong, 0)
assert abs(band_weight_strong - 1 / (V_strong**2 / t**2 - 1)) < 1e-8

# In-band resonances from a recursively built surface Green function
energy_grid = np.arange(0, 1.95, 0.002) * t
complex_energy = energy_grid + 1e-3j * t
surface_green = 1 / complex_energy
for _ in range(20000):
    surface_green = 1 / (complex_energy - t**2 * surface_green)


def recursive_density(V):
    return -np.imag(1 / (complex_energy - V**2 * surface_green)) / np.pi


density_weak = recursive_density(V_weak)
# The finite broadening of 0.001 t sets this tolerance.
assert np.max(np.abs(density_weak - band_density(energy_grid, V_weak))) < 0.005
v_weak = V_weak**2 / t**2
peak_formula = t * np.sqrt(8 - v_weak**2 / (v_weak - 1))
peak_recursive = energy_grid[np.argmax(density_weak)]
assert abs(peak_formula - peak_recursive) < 0.02 * t
assert np.argmax(recursive_density(1.05 * t)) == 0
assert np.argmax(recursive_density(1.11 * t)) > 0
resonance_threshold = t * np.sqrt(4 - 2 * np.sqrt(2))

# Height at which the split-off states are lost, without electron repulsion
critical_height = height0 + decay_length * np.log(
    V_strong / (np.sqrt(2) * t))
for shift, expected in ((-0.003, (1, 1)), (0.003, (0, 0))):
    V_here = V_strong * np.exp(
        -(critical_height + shift - height0) / decay_length)
    assert outside_counts(chain_levels(V_here)) == expected

# Adatom level away from the band centre
offset_lower = np.sqrt(t * (2 * t + offset))
offset_upper = np.sqrt(t * (2 * t - offset))
for factor, present in ((0.97, 0), (1.03, 1)):
    lower_levels = chain_levels(factor * offset_lower, level=offset)
    upper_levels = chain_levels(factor * offset_upper, level=offset)
    assert outside_counts(lower_levels)[0] == present
    assert outside_counts(upper_levels)[1] == present
offset_levels = chain_levels(V_strong, level=offset)
assert outside_counts(offset_levels) == (1, 1)


# Overlap between the adatom and the first chain orbital
def overlap_levels(V, sites=300):
    diagonal, off_diagonal = chain_arrays(V, sites)
    H = (np.diag(diagonal) + np.diag(off_diagonal, 1)
         + np.diag(off_diagonal, -1))
    metric = np.eye(sites + 1)
    metric[0, 1] = metric[1, 0] = S
    return eigh(H, metric, eigvals_only=True)


overlap_lower = np.sqrt(2) * t + 2 * t * S
overlap_upper = np.sqrt(2) * t - 2 * t * S
for factor, present in ((0.97, 0), (1.03, 1)):
    assert outside_counts(overlap_levels(factor * overlap_lower))[0] == present
    assert outside_counts(overlap_levels(factor * overlap_upper))[1] == present
overlap_example = overlap_levels(V_strong)
assert outside_counts(overlap_example) == (1, 1)

# Atop site of a semi-infinite simple cubic crystal with the same band width
t_cubic = 4 * t / 12
wave = (np.arange(400) + 0.5) * np.pi / 400
x = 6 - 2 * (np.cos(wave)[:, None] + np.cos(wave)[None, :])
cubic_green = np.mean((x - np.sqrt(x**2 - 4)) / 2)
bessel_green = quad(lambda s: i0e(2 * s)**2 * i1e(2 * s) / s,
                    0, np.inf, limit=300)[0]
assert abs(cubic_green - bessel_green) < 1e-5
cubic_threshold = t_cubic * np.sqrt(6 / cubic_green)


# Response of the half-filled adatom and the mean-field spin instability
def response_integrand(y):
    h = 2 / (np.sqrt(y**2 + 4 * t**2) + y)
    return 1 / (np.pi * (y + V_strong**2 * h)**2)


response = quad(response_integrand, 0, np.inf, limit=200)[0]


def adatom_occupation(level):
    _, vectors = eigh_tridiagonal(*chain_arrays(V_strong, 801, level))
    return np.sum(vectors[0, :401]**2)


step = 1e-3
response_diag = (adatom_occupation(-step) - adatom_occupation(step)) / (2 * step)
assert abs(response_diag / response - 1) < 0.01  # finite level spacing
U_critical = 1 / response
image_reduction = const.e / (4 * np.pi * const.epsilon_0) / (
    2 * height0 * 1e-9)
U_screened = U_free - image_reduction
thermal_energy = const.k * temperature / const.e

print(f"Chain hopping t: {t:.2f} eV")
print(f"Band edges: {-2*t:.2f} and {2*t:.2f} eV")
print(f"Threshold, 200 chain sites: {threshold_200:.5f} eV")
print(f"Threshold, 400 chain sites: {threshold_400:.5f} eV")
print(f"Threshold, extrapolated: {threshold_limit:.5f} eV")
print(f"Threshold, sqrt(2) t: {np.sqrt(2)*t:.5f} eV")
print(f"Near threshold, v = V^2/t^2: {v_near:.2f}")
print(f"Near threshold, gap from diagonalization: {near_gap:.3e} eV")
print(f"Near threshold, gap from quadratic law: {near_law:.3e} eV")
print(f"Strong coupling V: {V_strong:.2f} eV")
print(f"Strong coupling, V^2/t^2: {V_strong**2/t**2:.2f}")
print(f"Bonding energy: {E_bonding:.4f} eV")
print(f"Antibonding energy: {E_antibonding:.4f} eV")
print(f"Formula for |E|: {split_energy(V_strong):.4f} eV")
print(f"Gap from each state to the band: {E_antibonding-2*t:.4f} eV")
print(f"Bonding-antibonding splitting: {E_antibonding-E_bonding:.4f} eV")
print(f"Adatom weight of each state: {weight_diag:.4f}")
print(f"Adatom weight left in band: {band_weight_strong:.4f}")
print(f"Squared-amplitude ratio per site: {decay_diag:.4f}")
print(f"Weak coupling V: {V_weak:.2f} eV")
print(f"Weak coupling, V^2/t^2: {v_weak:.2f}")
print(f"Weak coupling, adatom weight in band: {band_weight_weak:.4f}")
print(f"Weak coupling, resonances by formula: +-{peak_formula:.3f} eV")
print(f"Weak coupling, resonances by recursion: +-{peak_recursive:.3f} eV")
print(f"Coupling where two resonances begin: {resonance_threshold:.4f} eV")
print(f"Adsorption height: {height0:.3f} nm")
print(f"Decay length of coupling: {decay_length:.3f} nm")
print(f"Height where split-off states vanish, no repulsion: {critical_height:.4f} nm")
print(f"Level offset: {offset:.2f} eV")
print(f"Offset, lower-state threshold: {offset_lower:.4f} eV")
print(f"Offset, upper-state threshold: {offset_upper:.4f} eV")
print(f"Offset, lower energy at strong V: {offset_levels[0]:.4f} eV")
print(f"Offset, upper energy at strong V: {offset_levels[-1]:.4f} eV")
print(f"Overlap S: {S:.2f}")
print(f"Overlap, lower-state threshold: {overlap_lower:.4f} eV")
print(f"Overlap, upper-state threshold: {overlap_upper:.4f} eV")
print(f"Overlap, lower energy at strong V: {overlap_example[0]:.4f} eV")
print(f"Overlap, upper energy at strong V: {overlap_example[-1]:.4f} eV")
print(f"Cubic crystal hopping, same band width: {t_cubic:.4f} eV")
print(f"Cubic crystal threshold: {cubic_threshold:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_energy:.4f} eV")
print(f"Free-atom repulsion, rough input: {U_free:.1f} eV")
print(f"Image-charge reduction: {image_reduction:.2f} eV")
print(f"Reduced repulsion: {U_screened:.2f} eV")
print(f"Adatom response, integral: {response:.4f} 1/eV")
print(f"Adatom response, finite chain: {response_diag:.4f} 1/eV")
print(f"Repulsion at mean-field spin instability: {U_critical:.2f} eV")
print("success")
```

Running it gives:

```
Chain hopping t: 1.00 eV
Band edges: -2.00 and 2.00 eV
Threshold, 200 chain sites: 1.41774 eV
Threshold, 400 chain sites: 1.41598 eV
Threshold, extrapolated: 1.41422 eV
Threshold, sqrt(2) t: 1.41421 eV
Near threshold, v = V^2/t^2: 2.02
Near threshold, gap from diagonalization: 9.804e-05 eV
Near threshold, gap from quadratic law: 1.000e-04 eV
Strong coupling V: 2.50 eV
Strong coupling, V^2/t^2: 6.25
Bonding energy: -2.7277 eV
Antibonding energy: 2.7277 eV
Formula for |E|: 2.7277 eV
Gap from each state to the band: 0.7277 eV
Bonding-antibonding splitting: 5.4554 eV
Adatom weight of each state: 0.4048
Adatom weight left in band: 0.1905
Squared-amplitude ratio per site: 0.1905
Weak coupling V: 1.20 eV
Weak coupling, V^2/t^2: 1.44
Weak coupling, adatom weight in band: 1.0000
Weak coupling, resonances by formula: +-1.813 eV
Weak coupling, resonances by recursion: +-1.810 eV
Coupling where two resonances begin: 1.0824 eV
Adsorption height: 0.100 nm
Decay length of coupling: 0.100 nm
Height where split-off states vanish, no repulsion: 0.1570 nm
Level offset: -1.00 eV
Offset, lower-state threshold: 1.0000 eV
Offset, upper-state threshold: 1.7321 eV
Offset, lower energy at strong V: -3.1967 eV
Offset, upper energy at strong V: 2.3872 eV
Overlap S: 0.20
Overlap, lower-state threshold: 1.8142 eV
Overlap, upper-state threshold: 1.0142 eV
Overlap, lower energy at strong V: -2.3350 eV
Overlap, upper energy at strong V: 3.3384 eV
Cubic crystal hopping, same band width: 0.3333 eV
Cubic crystal threshold: 1.7824 eV
Temperature: 400 K
Thermal energy: 0.0345 eV
Free-atom repulsion, rough input: 13.0 eV
Image-charge reduction: 7.20 eV
Reduced repulsion: 5.80 eV
Adatom response, integral: 0.1165 1/eV
Adatom response, finite chain: 0.1165 1/eV
Repulsion at mean-field spin instability: 8.59 eV
success
```
